# Why a hydrogenic estimate cannot show nitrogen is shallow in ZnO

Five acceptors in the same model semiconductor have the same hydrogenic binding energy, 0.180 eV. Their calculated levels lie 0.16, 0.19, 0.44, 0.85 and 1.30 eV above the valence-band maximum. The host's band mass and dielectric constant are identical in all five cases. What differs is the attraction of the hole to the impurity site itself, a quantity absent from the hydrogenic formula.

## The belief and its appeal

Nitrogen has one electron fewer than oxygen and is of similar size. On an oxygen site in ZnO it should therefore accept an electron and leave a hole. Far from the impurity, the ionized acceptor looks like a negative point charge in a dielectric, which binds the hole as a proton binds an electron. If the resulting energy is small, nitrogen appears to be a shallow acceptor.

Each statement about the distant region is sound. The doubtful step is the last one, which assumes that the hole stays in that region. Hybrid-functional supercell calculations find instead a hole localized around nitrogen and an acceptor level roughly 1 eV or more above the valence-band maximum. That rough figure depends on the functional and is not derived here. The model below uses round parameters that are not fitted to ZnO; it shows why the hydrogenic inference fails and how a deep level can arise.

## What the hydrogenic formula contains

Hole energies are measured from the valence-band maximum, with binding energies positive. For a parabolic band of mass \(m^*\) and static dielectric constant \(\varepsilon_r\), the envelope function \(f\) obeys

\[
-\frac{\hbar^2}{2m^*}\nabla^2 f-\frac{C}{r}f=-E_H f,\qquad
C=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r}.
\]

Insert \(f=e^{-r/a^*}/\sqrt{\pi a^{*3}}\). Since \(\nabla^2 f=(1/a^{*2}-2/(a^*r))f\), the equation becomes

\[
-\frac{\hbar^2}{2m^*a^{*2}}+\frac{1}{r}\left(\frac{\hbar^2}{m^*a^*}-C\right)=-E_H .
\]

This must hold at every \(r\), so the bracket vanishes:

\[
a^*=\frac{\hbar^2}{m^*C}=a_0\frac{\varepsilon_r}{m^*/m},\qquad
E_H=\frac{\hbar^2}{2m^*a^{*2}}=\mathrm{Ry}\,\frac{m^*/m}{\varepsilon_r^2}.
\]

Here \(m\) is the free-electron mass, \(a_0\) the Bohr radius and Ry the Rydberg energy. Any singly charged acceptor in this host receives the same answer.

To include the impurity cell, let the hole hop with amplitude \(t\) between neighbouring sites of a cubic lattice of spacing \(a\). With its minimum set to zero, the hole band is

\[
E_{\mathbf k}=2t\sum_{i=x,y,z}(1-\cos k_i a)\simeq ta^2k^2,
\]

where the last form holds for small \(k\). Comparison with \(\hbar^2k^2/2m^*\) gives \(\hbar^2/2m^*=ta^2\). For \(t=0.5\) eV and \(a=3\) Å this is 4.5 eV Å\(^2\), or \(m^*=0.85\,m\). With \(\varepsilon_r=8\), the radius is \(a^*=5.0\) Å, and

\[
E_H=\frac{4.5}{5.0^2}\ \text{eV}=0.180\ \text{eV}.
\]

Now give each lattice site the potential \(-C/r\), replacing its divergence at the impurity site by the average over a cubic cell. Diagonalization gives 0.186 eV, 3% above the hydrogenic value. Doubling \(\varepsilon_r\) doubles the radius to 10 Å, and the two energies become 0.0451 and 0.0450 eV. At 5 Å, less than two lattice spacings, the close agreement depends on the value assigned to the impurity site: weakening or strengthening the attraction there by 0.5 eV moves the binding to 0.162 or 0.243 eV. At 10 Å the hole's weight on that site, about \(a^3/\pi a^{*3}\), is below 0.01 and the choice matters much less. The hydrogenic formula is thus a good description of a smooth Coulomb tail when the radius spans several cells. Its success there says nothing about the chemistry of the central cell.

## The central cell

Let \(H_0\) contain the hopping and this Coulomb tail, and let \(n_0=|\psi_0|^2\) be the hole's weight on the impurity site. An additional attraction \(s\) on that site gives the binding energy

\[
b(s)=\max_{\langle\psi|\psi\rangle=1}
\left[s n_0-\langle\psi|H_0|\psi\rangle\right].
\]

This is the variational principle with its sign reversed, because binding is minus the ground-state energy. On an undistorted lattice, \(s=U\), where \(U\) represents the impurity's short-range chemistry. A positive \(U\) is plausible for nitrogen: its nucleus attracts electrons less than oxygen's does, and the static dielectric constant overstates screening inside the cell. This argument suggests a sign, not a value.

For a fixed wavefunction, the bracket is a straight line in \(s\). The maximum of a family of straight lines is convex. For a nondegenerate bound state, differentiation gives

\[
\frac{db}{ds}=n_0(s),
\]

because the first-order change of \(\psi\) does not alter a stationary value. Convexity means that \(n_0\) cannot decrease as \(s\) grows. A stronger attraction draws in the hole, and the greater weight makes further attraction more effective.

The hydrogenic estimate of the site weight is the density at the origin times the cell volume:

\[
n_0\simeq\frac{a^3}{\pi a^{*3}}=\frac{27}{125\pi}=0.069.
\]

The lattice calculation also gives 0.069. For \(U=1\) eV, first-order perturbation theory therefore predicts a gain of 0.069 eV. The calculated gain is 0.201 eV, from 0.186 to 0.387 eV, because the weight rises to 0.41. The small initial weight does not justify treating the central cell as a small correction.

## Relaxation and the thermodynamic level

When the hole sits near the impurity, neighbouring atoms move. Represent this motion by one classical coordinate \(q\), with \(q=0\) the equilibrium geometry of the ionized acceptor \(A^-\). A force constant \(F\) couples \(q\) to the hole on the impurity site, and \(K\) is the lattice stiffness. The energy of neutral \(A^0\), relative to relaxed \(A^-\) and a free hole at the band edge, is

\[
E(\psi,q)=\langle\psi|H_0|\psi\rangle-(U+Fq)n_0+\tfrac12Kq^2 .
\]

The thermodynamic acceptor level above the valence-band maximum is

\[
\varepsilon(0/-)=E(A^-)+E(\text{free hole})-E(A^0),
\]

with each charge state in its own relaxed geometry. The first two terms sum to zero here. Minimizing \(E\) over \(\psi\) at fixed \(q\) gives \(-b(U+Fq)+Kq^2/2\), and therefore

\[
\varepsilon(0/-)=\max_q\left[b(U+Fq)-\tfrac12Kq^2\right].
\]

At the maximum, the derivative with respect to \(q\) vanishes:

\[
F n_0-Kq=0,\qquad q^*=\frac{Fn_0}{K}.
\]

Define \(\Lambda=F^2/K\). The added attraction is \(Fq^*=\Lambda n_0\), and the elastic cost is \(K q^{*2}/2=\Lambda n_0^2/2\).

Take \(F=8\) eV/Å and \(K=32\) eV/Å\(^2\), so \(\Lambda=2\) eV. Without the central-cell term, relaxation raises the level merely from 0.186 to 0.192 eV. The hole is too spread out to push strongly on the local coordinate. With \(U=1\) eV, relaxation instead raises the level from 0.387 to 0.855 eV, and the site weight becomes 0.86. The distortion is

\[
q^*=\frac{8\times0.8614}{32}\ \text{Å}=0.215\ \text{Å}.
\]

The cooperation follows from convexity. Because \(q\) is already optimized, differentiating the level with respect to \(U\) leaves the explicit dependence:

\[
\frac{\partial\varepsilon}{\partial U}=n_0(U+Fq^*)\ge n_0(U).
\]

The inequality holds because \(Fq^*=\Lambda n_0\ge0\). If two minima exchange order, the level remains continuous and this relation holds on either side. For \(U>0\), integrating from zero to \(U\) gives

\[
\varepsilon(U,\Lambda)-\varepsilon(0,\Lambda)
\ge b(U)-b(0).
\]

In the example the left side is \(0.8548-0.1925=0.662\) eV and the right side is 0.201 eV. The central cell gains more than three times as much energy when the lattice can respond. Simultaneous minimization over the full lattice wavefunction and \(q\) confirms the relaxed levels with and without \(U\).

The same model can also leave an acceptor shallow. For \(U=-0.5\) eV, the relaxed level is 0.163 eV and the site weight is 0.035. Between \(U=0\) and 0.5 eV, the relaxed weight rises from 0.10 to 0.77. These two points do not determine whether the change is a smooth crossover or a switch between separate minima.

A localized trial state shows why a large hydrogenic radius gives no general protection. Put the whole hole on the impurity site, so \(n_0=1\). Its hopping energy relative to the band edge is \(6t\), and its Coulomb energy is \(-V_0\), with \(V_0>0\). Choosing \(q=F/K\) gives the lower bound

\[
\varepsilon(0/-)\ge U+V_0+\tfrac12\Lambda-6t .
\]

If \(\varepsilon_r\) increases without limit at fixed \(t\), both \(E_H\) and \(V_0\) vanish. A bound state nevertheless remains whenever \(U+\Lambda/2>6t\). This condition is sufficient, not necessary: a hole that spreads partly onto neighbouring sites has a lower hopping energy and can be bound by a weaker attraction.

## Which energy is the acceptor level?

Suppose the hole is removed from relaxed \(A^0\) before the atoms can move. The final energy is \(Kq^{*2}/2\), and the initial energy is \(-\varepsilon(0/-)\). The vertical ionization energy is therefore

\[
E_{\mathrm{vert}}=\varepsilon(0/-)+\tfrac12Kq^{*2}
=b(U+Fq^*).
\]

Numerically, \(0.855+0.742=1.597\) eV. At the \(A^-\) geometry, by contrast, the hole is bound by \(b(U)=0.387\) eV. These values freeze only \(q\). In a polar crystal the distant ionic polarization contained in the static \(\varepsilon_r\) is also frozen during a vertical transition, which widens the gap between vertical and thermodynamic energies. Neither vertical value is the thermodynamic level that controls equilibrium ionization. A calculation that keeps the \(A^-\) geometry misses more than half of the level in this example.

## Why the density functional matters

An approximate functional can make a hole repel itself, which favours spreading it out. Represent this delocalization error in the model by adding \(Sn_0^2/2\) to the energy. At fixed \(\psi\), inserting \(q=Fn_0/K\) gives

\[
-Fqn_0+\tfrac12Kq^2+\tfrac12Sn_0^2
=-\frac{F^2n_0^2}{K}+\frac{F^2n_0^2}{2K}+\frac{Sn_0^2}{2}
=-\tfrac12(\Lambda-S)n_0^2.
\]

Spurious self-repulsion thus offsets part of the energy gained by relaxation when \(0<S<\Lambda\). With \(S=1.5\) eV, the level falls from 0.855 to 0.443 eV and the site weight from 0.86 to 0.54. A shallower computed level may therefore reflect the functional and not the impurity.

There is a direct diagnostic. At fixed \(q\), the energy of adding the hole contains \(Sn_0^2/2\). Varying that term with respect to \(\psi_0^*\) gives \(Sn_0\psi_0\), so the hole eigenvalue contains \(Sn_0^2\). The other terms are the same in both quantities, and hence

\[
e_{\mathrm{hole}}-\Delta E_{\mathrm{hole}}=\tfrac12Sn_0^2 .
\]

For \(S=1.5\) eV, this is \(0.5\times1.5\times0.5421^2=0.220\) eV. The mismatch disappears when \(S=0\).

Exact exchange in a hybrid functional can reduce the self-repulsion. Too much can reverse its sign, making the hole too localized and the level too deep. Choosing the exchange fraction to match a band gap constrains a different quantity and does not by itself establish \(S=0\) for the defect. A hybrid result carries more weight when the eigenvalue and total-energy difference also agree for the defect state, after finite-cell errors in both have been treated.

## The consequence for doping

Let \(p\) be the hole density, \(N_A\) the acceptor density and \(N_v\) the effective valence-band density of states. Assume isolated acceptors whose level does not depend on density (at high doping, neighbouring ions and free holes lower a shallow level and raise its ionization), nondegenerate holes, no donors, no excited acceptor states and a gap wide enough that conduction electrons are negligible. With the Fermi energy \(E_F\) measured from the valence-band maximum,

\[
p=N_ve^{-E_F/kT},\qquad
\frac{N_A^-}{N_A^0}=\frac1g e^{(E_F-\varepsilon)/kT}.
\]

Here \(\varepsilon\) is the acceptor level and \(g=2\) counts the spin states of the hole in this one-orbital model. Multiplication removes \(E_F\). Neutrality requires \(N_A^-=p\), so \(N_A^0=N_A-p\) and

\[
\frac{p^2}{N_A-p}=c,\qquad
c=\frac{N_v}{g}e^{-\varepsilon/kT}.
\]

The positive root of \(p^2+cp-cN_A=0\) is

\[
p=\frac{-c+\sqrt{c^2+4cN_A}}{2}.
\]

At 300 K, \(kT=0.02585\) eV and \(N_v=1.955\times10^{19}\) cm\(^{-3}\). For \(N_A=10^{19}\) cm\(^{-3}\), the hydrogenic level gives \(p=3.0\times10^{17}\) cm\(^{-3}\), or 3% ionization. The 0.855 eV level gives \(6.5\times10^{11}\) cm\(^{-3}\), smaller by a factor of about \(5\times10^5\). A Fermi–Dirac calculation of charge neutrality confirms both densities within its test tolerances.

Donors make the deep level still less effective. If their density is \(N_D\) and all are ionized, neutrality becomes \(N_A^-=p+N_D\), which gives

\[
\frac{p(p+N_D)}{N_A-N_D-p}=c .
\]

For \(p\) much smaller than both \(N_D\) and \(N_A-N_D\), this reduces to \(p\simeq c(N_A-N_D)/N_D\). The density then varies as \(e^{-\varepsilon/kT}\), whereas the uncompensated density for \(c\ll N_A\) varies as \(e^{-\varepsilon/2kT}\).

## What the argument establishes

The model has one orbital per site and one local distortion, whereas the valence band of ZnO has several oxygen-derived orbitals and its atoms can relax in several ways. Assigning distant polarization to \(\varepsilon_r\) and nearby motion to \(q\) is also approximate. These limits prevent the value 0.855 eV from being read as a prediction for nitrogen.

They do not rescue the hydrogenic inference. A small \(E_H\) shows that the Coulomb tail alone binds weakly. To establish a shallow acceptor, one must also show that no more stable localized state exists when the central cell and the lattice are included. For nitrogen in ZnO, hybrid-functional calculations find such a state. The numerical output below gives the model's values in full.

## Numbers as computed

```
hopping t = 0.50 eV; spacing a = 3.00 angstrom
static dielectric constant = 8.0
band mass = 0.8467 electron masses
central attraction U = 1.00 eV
force F = 8.0 eV/angstrom; K = 32.0 eV/angstrom^2
relaxation strength Lambda = 2.00 eV
hydrogenic energy = 0.1800 eV
hydrogenic radius = 5.000 angstrom
Coulomb tail on lattice, U=0: binding = 0.1857 eV
Coulomb tail on lattice, U=0: site weight = 0.0694
doubled dielectric constant: hydrogenic = 0.04500 eV
doubled dielectric constant: lattice = 0.04513 eV
doubled dielectric constant: radius = 10.000 angstrom
central cell only: level = 0.3869 eV
central cell only: site weight = 0.4101
relaxation only: level = 0.1925 eV
relaxation only: site weight = 0.1005
both: thermal level = 0.8548 eV
both: site weight = 0.8614
both: distortion q = 0.2153 angstrom
both: elastic energy = 0.7420 eV
both: vertical ionization energy = 1.5967 eV
gain from U, fixed lattice = 0.2012 eV
gain from U, relaxed lattice = 0.6623 eV
same hydrogenic energy, different central cells:
  U=-0.50 eV: fixed 0.1621 eV, relaxed 0.1632 eV, relaxed weight 0.0349
  U=0.00 eV: fixed 0.1857 eV, relaxed 0.1925 eV, relaxed weight 0.1005
  U=0.50 eV: fixed 0.2433 eV, relaxed 0.4422 eV, relaxed weight 0.7749
  U=1.00 eV: fixed 0.3869 eV, relaxed 0.8548 eV, relaxed weight 0.8614
  U=1.50 eV: fixed 0.6513 eV, relaxed 1.2964 eV, relaxed weight 0.9013
effect of residual self-repulsion:
  S=0.00 eV: level 0.8548 eV, weight 0.8614
  S=0.75 eV: level 0.6053 eV, weight 0.7541
  S=1.50 eV: level 0.4429 eV, weight 0.5421
S=1.50 eV: eigenvalue mismatch = 0.2204 eV
temperature = 300 K; kT = 0.02585 eV
acceptor density = 1.00e+19 cm^-3; g = 2
valence-band density Nv = 1.955e+19 cm^-3
holes from hydrogenic level = 2.996e+17 cm^-3
holes from deep level = 6.537e+11 cm^-3
ionized fraction, hydrogenic = 2.996e-02
ionized fraction, deep = 6.537e-08
```
